## Premises and conventions

A cell of a charge-trap NAND string is programmed by a train of gate pulses of equal duration $t_p$. The gate voltage $V_g$ rises by $D>0$ from each pulse to the next. After each pulse the threshold voltage $V$ is compared with verify levels. The following premises define the model.

1. During a pulse, the channel of a selected cell has the potential $V_c$ of its bit line. Trapping raises the threshold at the rate
$$\frac{dV}{dt}=\rho\,\exp\!\left(\frac{V_g-V_c-V}{s}\right),$$
with constants $\rho>0$ and $s>0$. The voltage $s$ is the injection slope. The value of $\rho$ may differ from cell to cell.
2. A cell that has passed the target level $V_H$ is inhibited, and its threshold then stays fixed.
3. There is a lower verify level $V_L=V_H-w$ with $w>0$. A cell with $V<V_L$ receives bit-line voltage 0 in the next pulse. A cell with $V_L\le V<V_H$ receives $V_b$, where $0\le V_b\le D$ unless stated otherwise.
4. Verification is free of error, and thresholds change by the programming pulses alone.
5. Each cell is in steady stepping, defined below, when it first reaches $V_L$. Over the population, the distance $u=V-V_L$ at this first passage takes all values that the stepping allows.

The overshoot of a finished cell is $e=V-V_H\ge 0$. The placement width $W$ is the supremum minus the infimum of $e$ over the population. The task is to find the $w$ and $V_b$ that minimise $W$ at fixed $D$.

## The shift produced by one pulse

Within a pulse $V_g$ and $V_c$ are constant. Separating variables gives $e^{V/s}\,dV=\rho\,e^{(V_g-V_c)/s}\,dt$. Integration over the pulse, from $V$ to $V+\delta$, gives
$$e^{(V+\delta)/s}=e^{V/s}+\frac{\rho t_p}{s}\,e^{(V_g-V_c)/s}.$$

Let $\varphi=V_g-V_c-V$ be the overdrive, with $V$ taken just before the pulse, and let $A=\rho t_p/s$. Division by $e^{V/s}$ and a logarithm give the shift
$$\delta=s\ln\!\left(1+A\,e^{\varphi/s}\right).$$

Steady stepping means that every pulse produces the shift $D$. Write $X=e^{D/s}$. The steady overdrive $\varphi_*$ then satisfies $A\,e^{\varphi_*/s}=X-1$. With the ratio $r=e^{(\varphi-\varphi_*)/s}$, the shift at any overdrive is
$$\delta=s\ln\!\left[1+(X-1)\,r\right].$$

At constant bit-line voltage, the overdrive before the next pulse is $\varphi'=\varphi+D-\delta$, because the gate has risen by $D$ and the threshold by $\delta$. Hence
$$r'=\frac{X\,r}{1+(X-1)\,r},\qquad \frac1{r'}-1=\frac1X\left(\frac1r-1\right).$$
Since $X>1$, the deviation $1/r-1$ shrinks by the factor $1/X$ per pulse. Steady stepping, $r=1$, is therefore approached from every starting overdrive.

## Bit-line bias gives one short step

Suppose a cell in steady stepping is found between $V_L$ and $V_H$. Its bit line is raised to $V_b$, so the next pulse acts with overdrive $\varphi_*-V_b$, that is, with $r_1=e^{-V_b/s}$. The first slowed shift is
$$\delta_1=s\ln\!\left[1+(e^{D/s}-1)\,e^{-V_b/s}\right]
=s\ln\!\left[e^{(D-V_b)/s}+1-e^{-V_b/s}\right].$$

For $0\le V_b\le D$, the first exponential in the last bracket is at least 1, while $0\le 1-e^{-V_b/s}<1$. The bracket therefore lies between $e^{(D-V_b)/s}$ and twice that value, so
$$D-V_b\;\le\;\delta_1\;<\;D-V_b+s\ln2 .$$

If the cell needs further pulses, the bias $V_b$ remains on its bit line. The recursion gives
$$\frac1{r_2}-1=\frac{e^{V_b/s}-1}{e^{D/s}}<1,$$
hence $r_2>1/2$. The deviation keeps its sign and shrinks thereafter, so $1/2<r_j\le1$ for every $j\ge2$. Inserting these bounds in the shift formula, and using $1+(X-1)/2>X/2$, gives
$$D-s\ln2<\delta_j\le D\qquad(j\ge2).$$

In the sharp limit $s\to0$ at fixed $D$ and $V_b$, these bounds close:
$$\delta_1\to D-V_b,\qquad \delta_j\to D\quad(j\ge2).$$
A constant bit-line bias thus shortens one step. After that step the threshold again follows the gate, displaced downwards by $V_b$. The next two sections use this sharp-limit shift rule.

## Placement width for every choice of the two levels

Before its first passage of $V_L$ the cell was below $V_L$, and the last shift was $D$. Therefore $0\le u<D$, and by premise 5 all these values occur. At this moment the threshold relative to the target is $u-w$.

With the target verify alone, the same argument applied at $V_H$ gives $0\le e<D$. The single-verify width is therefore $D$. The case $V_b=0$ reproduces it, because all shifts are then equal to $D$.

**Case 1: $0<w<D$, $V_b>0$ and $w+V_b\le D$.** Cells with $u\ge w$ have already passed the target. They are inhibited with
$$e=u-w,\qquad 0\le e<D-w .$$
Cells with $u<w$ receive the slowed shift $D-V_b$ and arrive at
$$e=u-w+D-V_b,\qquad D-w-V_b\le e<D-V_b .$$
The lower bound is not negative, so one slowed pulse finishes all of them. The infimum over both groups is 0, and the supremum is the larger of the two upper bounds:
$$W=\max(D-w,\;D-V_b)=D-\min(w,V_b).$$

**Case 2: $0<w<D$, $0<V_b\le D$ and $w+V_b>D$.** Let $u_0=w+V_b-D$, so that $0<u_0\le w$. Cells with $u<u_0$ are still below the target after the slowed pulse, at $u-u_0<0$. Their next shift is $D$, which gives
$$e=D-(u_0-u),\qquad D-u_0\le e<D .$$
The supremum of $e$ is thus at least $D$. It cannot be larger, since every finishing shift starts below $V_H$ and is at most $D$. Cells with $u=w$ have $e=0$. Therefore $W=D$.

**Case 3: $w\ge D$ and $0<V_b\le D$.** Since $u<D\le w$, every cell receives the slowed pulse. Its final overshoot has the form $e=u-w-V_b+mD$ with an integer $m\ge1$. The finishing shift starts below the target and is at most $D$, so $0\le e<D$. Thus $e$ is the remainder of $u-w-V_b$ modulo $D$. As $u$ runs through an interval of length $D$, this remainder takes every value in $[0,D)$, and $W=D$.

## The minimum

A width below $D$ requires Case 1. There the smaller of two numbers does not exceed their mean, so
$$\min(w,V_b)\le\frac{w+V_b}{2}\le\frac D2 ,$$
and therefore
$$W=D-\min(w,V_b)\ge\frac D2 .$$
Equality in the first step requires $w=V_b$, and equality in the second requires $w+V_b=D$. The minimum is thus reached at one point:
$$\boxed{\,W_{\min}=\frac D2\quad\text{at}\quad w=V_b=\frac D2\,}$$

At this point the final overshoots are
$$e=\begin{cases}u,&0\le u<D/2,\\[2pt] u-D/2,&D/2\le u<D.\end{cases}$$
The slowed cells and the cells inhibited at once fill the same interval $[0,D/2)$. If $u$ is uniformly distributed, so is $e$. Its mean is $D/4$ and its standard deviation is $D/(4\sqrt3)$. With a single verify the corresponding values are $D/2$ and $D/(2\sqrt3)$.

The number of pulses per cell is unchanged. A cell with $u<D/2$ needs one more pulse after passing $V_L$, whether that pulse shifts it by $D$ or by $D/2$. A single verify with gate step $D/2$ would also give the width $D/2$, but steady stepping over a threshold distance $\ell$ would then take $2\ell/D$ pulses instead of $\ell/D$.

The two signs of a bias error have different consequences. Keep $w=D/2$ and let $0<\varepsilon<D/2$.

- For $V_b=D/2-\varepsilon$, Case 1 gives $W=D/2+\varepsilon$.
- For $V_b=D/2+\varepsilon$, Case 2 gives $W=D$ with $u_0=\varepsilon$. For uniform $u$, a fraction $\varepsilon/D$ of the cells ends in the upper tail $D-\varepsilon\le e<D$.

## Bias needed at finite injection slope

For $s>0$ the first slowed shift $\delta_1$ exceeds $D-V_b$ whenever $V_b>0$. The bias that produces a chosen first shift must therefore be recalculated. Keep $w=D/2$ and suppose $D/2\le\delta_1\le D$. Cells with $u<D/2$ then finish in one slowed pulse with
$$\delta_1-\frac D2\le e<\delta_1 ,$$
while the other cells fill $0\le e<D/2$. The width is $W=\delta_1$.

The width $D/2$ is recovered by requiring $\delta_1=D/2$, now without the restriction $V_b\le D$. The exact shift formula gives
$$1+(e^{D/s}-1)\,e^{-V_b/s}=e^{D/(2s)} .$$
Factoring $e^{D/s}-1=(e^{D/(2s)}-1)(e^{D/(2s)}+1)$ and solving for the bias yields
$$V_b^{*}=s\ln\!\left(1+e^{D/(2s)}\right)=\frac D2+s\ln\!\left(1+e^{-D/(2s)}\right).$$
This bias is larger than $D/2$ and tends to $D/2$ as $s\to0$. No cell needs a second slowed pulse, so the result $W=D/2$ does not depend on the later shifts. The proof that $D/2$ is the least width did use later shifts equal to $D$, and it therefore belongs to the sharp limit.

## Numerical illustration: three-bit charge-trap NAND

Take a model three-bit array with gate step $D=$ 0.3 V. In the sharp limit the optimum is
$$w=V_b=\frac D2 .$$
The lower verify lies 150 mV below each target, and the bit-line bias is 150 mV. The placement width falls from 300 mV to 150 mV. For uniform $u$ the standard deviation falls from 86.6 mV to 43.3 mV.

Three chosen cells show the two branches of the rule. All entries are in mV.

| $u$ at first passage of $V_L$ | Position relative to $V_H$ | Next shift | Final $e$, two-level verify | Final $e$, single verify |
|---:|---:|---:|---:|---:|
| 50 | −100 | 150 | 50 | 200 |
| 120 | −30 | 150 | 120 | 270 |
| 200 | 50 | inhibited | 50 | 50 |

Three bits require eight states, of which seven are placed by programming. Their summed width falls from 2.10 V to 1.05 V. With fixed gaps between neighbouring states and a fixed lowest target, the upper edge of the highest state moves down by the difference, 1.05 V.

A bias too high by 10 mV would leave 3.33 percent of the cells in the upper tail. A bias too low by the same amount would widen the placement to 160 mV.

For a finite slope, take the assumed value $s=$ 0.5 V. A bias of 150 mV then gives a first slowed shift, and hence a width, of 238 mV. Raising the bias to $V_b^*=$ 427 mV restores the first shift $D/2$ and the placement width of 150 mV.